# Near-threshold avalanche growth rate in a uniform layer, and Read's approximation

## Result

In a uniform avalanche layer of width $W$, let electrons and holes have the same speed $v$ and the same ionization coefficient $\alpha$ (pairs created per carrier and unit length). The field is constant and no carriers are injected. Close to the threshold $\alpha W=1$, the carrier population grows as $e^{st}$ with

$$
s=\frac{3(\alpha W-1)v}{W}\left[1+O(\alpha W-1)\right]. \tag{1}
$$

If the sum of the two densities is taken as uniform across the layer while it grows, which is Read's approximation, the prefactor is 2. The threshold is the same in both cases. For any $\alpha W>1$, the rate in this model follows from one root:

$$
\alpha W=\frac{\varphi}{\sin\varphi},\qquad \frac{sW}{v}=\varphi\tan\frac{\varphi}{2},\qquad 0<\varphi<\pi. \tag{2}
$$

## Model

The layer occupies $0<x<W$. Electrons, of density $n$, drift towards $+x$; holes, of density $p$, drift towards $-x$. Each carrier creates $\alpha v$ pairs per unit time, and each pair adds one electron and one hole:

$$
\partial_t n+v\,\partial_x n=\alpha v(n+p),\qquad
\partial_t p-v\,\partial_x p=\alpha v(n+p). \tag{3}
$$

Electrons could enter only at $x=0$ and holes only at $x=W$, so the absence of injection means

$$
n(0,t)=0,\qquad p(W,t)=0. \tag{4}
$$

Diffusion, the distance a new carrier needs before it can ionize, and the carriers' own field are left out. Their size is estimated at the end.

## Modes of the layer

Insert $n,p\propto e^{st}$ and write $\sigma=s/v$. Equations (3) become

$$
n'=(\alpha-\sigma)n+\alpha p,\qquad p'=-\alpha n-(\alpha-\sigma)p. \tag{5}
$$

Differentiate the first equation and replace $n'$ and $p'$ on the right. The terms in $p$ cancel, leaving

$$
n''=\left[(\alpha-\sigma)^2-\alpha^2\right]n=-k^2n,\qquad k^2=\sigma(2\alpha-\sigma). \tag{6}
$$

The same elimination gives $p''=-k^2p$. For $k\neq0$, conditions (4) select

$$
n=\sin kx,\qquad p=c\,\sin k(W-x). \tag{7}
$$

Neither density can vanish identically, because (5) would then force the other to vanish too. Put $\varphi=kW$ and insert (7) into the electron equation $n'+\sigma n=\alpha(n+p)$:

$$
k\cos kx+\sigma\sin kx=\alpha\sin kx+\alpha c(\sin\varphi\cos kx-\cos\varphi\sin kx).
$$

Equating the coefficients of $\cos kx$ and $\sin kx$ gives

$$
k=\alpha c\sin\varphi,\qquad \sigma=\alpha(1-c\cos\varphi). \tag{8}
$$

The hole equation, written with $y=W-x$, has the same form with the roles exchanged. Its cosine terms give $ck=\alpha\sin\varphi$. Comparison with (8) yields $c^2=1$, so the modes are either symmetric ($c=1$) or antisymmetric ($c=-1$) under reflection combined with exchange of electrons and holes.

The case $k=0$ needs $\sigma=0$ or $\sigma=2\alpha$, and then $n\propto x$. With $\sigma=0$, the electron equation gives $p=1/\alpha-x$, which vanishes at $W$ if $\alpha W=1$. This is the stationary threshold mode. With $\sigma=2\alpha$ it gives $p=x+1/\alpha$, which cannot vanish at $W$.

For $c=1$, equations (8) multiplied by $W$ read $\varphi=\alpha W\sin\varphi$ and $sW/v=\alpha W(1-\cos\varphi)$. Since $(1-\cos\varphi)/\sin\varphi=\tan(\varphi/2)$, this is (2). The derivative of $\varphi/\sin\varphi$ has the sign of $\sin\varphi-\varphi\cos\varphi$, which starts at zero and has the positive derivative $\varphi\sin\varphi$. Hence $\varphi/\sin\varphi$ rises steadily from 1 to infinity on $(0,\pi)$, and each $\alpha W>1$ has one root there. Both densities are then positive inside the layer.

Below threshold the root is imaginary, $\varphi=i\psi$, and (2) becomes

$$
\alpha W=\frac{\psi}{\sinh\psi},\qquad \frac{sW}{v}=-\psi\tanh\frac{\psi}{2}. \tag{9}
$$

The population decays, and the densities, now hyperbolic sines, are again positive.

## Why the positive mode leads

Let $n,p,s$ belong to the positive mode, and let $\tilde n,\tilde p,\tilde s$ be any other mode, possibly complex. Multiply the equation for $\tilde n$ by $\tilde n^*/|\tilde n|$ and take the real part. Because $\mathrm{Re}(\tilde n^*\tilde p)\le|\tilde n||\tilde p|$,

$$
v|\tilde n|'\le\alpha v(|\tilde n|+|\tilde p|)-\mathrm{Re}\,\tilde s\,|\tilde n|,
$$

and in the same way

$$
-v|\tilde p|'\le\alpha v(|\tilde n|+|\tilde p|)-\mathrm{Re}\,\tilde s\,|\tilde p|.
$$

Multiply the first inequality by $p$ and the second by $n$, add them and integrate over the layer. On the left, integrate by parts. The boundary terms contain $p|\tilde n|$ and $n|\tilde p|$, which vanish at both contacts by (4). What remains is $\int(-vp'|\tilde n|+vn'|\tilde p|)dx$. The positive mode obeys $-vp'=\alpha v(n+p)-sp$ and $vn'=\alpha v(n+p)-sn$, so the ionization terms on the two sides are equal and cancel. The result is

$$
(s-\mathrm{Re}\,\tilde s)\int_0^W(p|\tilde n|+n|\tilde p|)\,dx\ge0. \tag{10}
$$

The integral is positive, hence $\mathrm{Re}\,\tilde s\le s$. Equality would require $\tilde n$ and $\tilde p$ to share one phase $\chi(x)$. The imaginary parts of their equations would then give $v\chi'+\mathrm{Im}\,\tilde s=0$ and $-v\chi'+\mathrm{Im}\,\tilde s=0$, so $\tilde s$ would be real and equal to $s$. For a given $s$, (5) with $n(0)=0$ has one solution up to a factor, so this would be the positive mode itself. Every other mode therefore has a smaller real growth rate.

## Expansion at threshold

Let $\varepsilon=\alpha W-1$. From $\sin\varphi/\varphi=1-\varphi^2/6+\varphi^4/120-\dots$, the reciprocal has the fourth-order coefficient $1/36-1/120=7/360$:

$$
\varepsilon=\frac{\varphi^2}{6}+\frac{7\varphi^4}{360}+\dots,\qquad
\frac{sW}{v}=\frac{\varphi^2}{2}+\frac{\varphi^4}{24}+\dots \tag{11}
$$

The first series inverts to $\varphi^2=6\varepsilon-\frac{7}{60}(6\varepsilon)^2+\dots=6\varepsilon-\frac{21}{5}\varepsilon^2+\dots$. Inserted in the second, it gives

$$
\frac{sW}{v}=3\varepsilon-\frac{21}{10}\varepsilon^2+\frac{36}{24}\varepsilon^2+\dots
=3\varepsilon-\frac35\varepsilon^2+\dots \tag{12}
$$

This proves (1). Relative to the exact rate, the factor-3 law is too high by about $\varepsilon/5$. As a test, the transport operator was diagonalized numerically at $\alpha W=0.99$ and $1.01$. The two rates give a threshold slope of 3.0000 and a second-order coefficient of $-0.6000$.

## Where Read's approximation loses one unit

Add equations (3), integrate over the layer and write $S=n+p$, $N=\int_0^WS\,dx$. By (4), the carriers leaving are $n(W)=S(W)$ and $p(0)=S(0)$, so

$$
\frac{dN}{dt}=2\alpha vN-v[S(0)+S(W)]=\frac{2v}{W}(\alpha W-r)N,\qquad
r=\frac{[S(0)+S(W)]/2}{N/W}. \tag{13}
$$

This balance is exact within the model. The factor $r$ compares the density sum at the contacts with its mean. Read's approximation takes the conduction current $qvS$ as uniform, where $q$ is the elementary charge. Then $r=1$ and

$$
s_{\rm Read}=\frac{2(\alpha W-1)v}{W}. \tag{14}
$$

At threshold the assumption holds: $n\propto x$ and $p\propto W-x$ have a constant sum. Above threshold, (7) gives

$$
S=\sin kx+\sin k(W-x)=2\sin\frac{\varphi}{2}\,\cos k\!\left(x-\frac W2\right).
$$

The edge value is $2\sin(\varphi/2)\cos(\varphi/2)$ and the mean is $2\sin(\varphi/2)\cdot\sin(\varphi/2)/(\varphi/2)$, so

$$
r=\frac{\varphi}{2}\cot\frac{\varphi}{2}=1-\frac{\varphi^2}{12}+\dots=1-\frac{\varepsilon}{2}+\dots \tag{15}
$$

The scaled rate is therefore $2(1+\varepsilon)-2(1-\varepsilon/2)=3\varepsilon$ to first order. The bending of the profile is small, but the net rate is itself a small difference between creation and loss, and the bending changes that difference at the same order.

The sign of the bending follows from adding the two equations (5), which gives $S'=-(s/v)(n-p)$. In the right half electrons outnumber holes, so in a growing avalanche $S$ falls towards the right contact; in the left half it falls towards the left contact. Carriers found at a contact have on average travelled further since their creation than those found in the middle, so they stem from an earlier, smaller population.

## A second derivation: remaining path

Weight each carrier by the fraction of the layer it has yet to cross, $1-x/W$ for an electron and $x/W$ for a hole:

$$
B=\int_0^W\left[\left(1-\frac xW\right)n+\frac xW\,p\right]dx. \tag{16}
$$

Differentiate in time using (3). The two weights add up to one, so ionization contributes $\alpha vN$. Integration by parts turns the drift terms into $-(v/W)\int n\,dx$ and $-(v/W)\int p\,dx$, plus contact terms. If carriers are injected with densities $n_{\rm in}=n(0,t)$ and $p_{\rm in}=p(W,t)$, the contact terms are $v(n_{\rm in}+p_{\rm in})$. Hence

$$
\frac{dB}{dt}=\frac vW(\alpha W-1)N+v(n_{\rm in}+p_{\rm in}). \tag{17}
$$

For the threshold profile $n=x/W$, $p=1-x/W$, we have $N=W$ and $B=2\int_0^W(x/W)(1-x/W)dx=W/3$. The mean remaining path is thus $W/3$. Near threshold the growing profile differs little from this one, and here, unlike in (13), a small error in the profile changes the rate only at second order, because the factor $\alpha W-1$ is already small. Setting $B=N/3$ without injection gives $s=3(\alpha W-1)v/W$ again.

The two prefactors can also be seen in time. A layer prepared with the threshold profile has $r=1$, so its carrier number starts to grow at Read's rate. The profile then bends, and the rate approaches that of the leading mode.

## Injection and slow changes of field

Equation (17) also holds if $\alpha$ varies in time. Near threshold, with weak injection and changes slow compared with the transit time $W/v$, the replacement $B\approx N/3$ gives an equation suited to circuit simulation:

$$
\frac{dN}{dt}\approx\frac{3v}{W}\left[\alpha(t)W-1\right]N+3v(n_{\rm in}+p_{\rm in}). \tag{18}
$$

Below threshold with steady injection, $dB/dt=0$ in (17) gives $N/W=(n_{\rm in}+p_{\rm in})/(1-\alpha W)$. The layer-averaged conduction current $qvN/W$ is the injected current times $M=1/(1-\alpha W)$, without any near-threshold approximation. By (18), a small modulation of the injection is followed up to the angular frequency $3(1-\alpha W)v/W$. For $M\gg1$ the product of gain and angular bandwidth is therefore $3v/W$, whereas prefactor 2 would give $2v/W$.

## Far above threshold

Put $\varphi=\pi-\delta$ with small $\delta$. Then $\alpha W\approx\pi/\delta$, and

$$
\frac{sW}{v}=\alpha W(1+\cos\delta)\approx2\alpha W-\frac{\pi^2}{2\alpha W}. \tag{19}
$$

Carriers now multiply many times before they reach a contact, and $s$ approaches the loss-free value $2\alpha v$. Read's expression has the same leading term, while the factor-3 law becomes too large by a factor approaching $3/2$. Prefactor 3 belongs to the neighbourhood of threshold; elsewhere (2) should be used.

## Example: an InP-like layer

Take $W=330$ nm, $v=7.0\times10^6$ cm/s and, for both carriers, $\alpha=A\exp(-b/F)$ with $A=2.0\times10^6$ /cm and $b=2.3$ MV/cm, where $F$ is the field. These are rough typical values for InP. Breakdown requires $\alpha W=1$, so

$$
F_b=\frac{b}{\ln(AW)}=\frac{2.3}{\ln 66}=0.549\ \text{MV/cm},
$$

or about 18 V across the layer. A field 1.0% higher, 0.5545 MV/cm, gives $\alpha W=1.04235$. The excess is four times the field change because $d\ln\alpha/d\ln F=b/F\approx4.2$.

The transit time is 4.714 ps and the root of (2) is $\varphi=0.4968$. The scaled rates and their conversions are:

- exact: $sW/v=0.1260$, $s=26.7$ /ns;
- factor 3: $3\times0.04235=0.1271$, $s=27.0$ /ns;
- Read: $2\times0.04235=0.0847$, $s=18.0$ /ns.

The e-folding time is 37.4 ps, against 55.7 ps from Read's approximation. Relative to the exact rate, the factor-3 law is 0.8% high and Read's value 33% low. The edge-to-mean ratio is $r=0.97935$, and $2(1.04235-0.97935)=0.1260$ reproduces the exact rate through (13).

Started from the threshold profile, the layer grows at the scaled rate 0.0847 at first and at 0.1260 after three transits. The approach is fast because every mode except the leading one decays. The slowest of these has a scaled rate with real part $-1.22$; it is antisymmetric and therefore absent from this symmetric start. The symmetric modes that do take part decay at least as fast.

## What real layers change

The field and width are in the regime of thin InP avalanche layers, but real carriers there break the assumptions of the model. Each effect below was added alone. The ionization strength was rescaled to restore threshold at the same field, then raised by the same 4.2%. Rates are relative to the exact rate of the ideal layer.

- **Unequal coefficients.** In InP holes ionize more readily than electrons. A rough ratio of 1.4 gives 1.002. Reflection exchanges the carriers, so at equal speeds the rate is even in the logarithm of the ratio and has no first-order change.
- **Unequal speeds.** Holes at 0.8 of the electron speed, with the latter fixed, give 0.889. Near threshold, the argument of (17) applied to the fluxes replaces $1/v$ by the mean of the two inverse speeds, which gives $2/(1+1/0.8)=0.889$.
- **Diffusion.** A rough coefficient of 10 cm²/s, with zero density at each carrier's entrance and zero slope at its exit, gives 0.921. The value depends on the contact condition: with zero flux at the entrance, so that no carrier is lost by diffusing back out, it is 0.856.
- **Dead space.** If a carrier must first gain a rough 2.0 eV, it cannot ionize over the first 36 nm at breakdown, 11% of the layer. The dead space is taken as sharp and inversely proportional to the field, so it shortens by 1% when the field is raised; the relative rate is then 0.785.

The ranking depends on the rough inputs: diffusion of 25 cm²/s with zero flux at the entrance gives 0.71, and a threshold energy of 3 eV gives 0.70. For the values listed, dead space is the largest of the four. Its reduction of about one fifth is comparable with the difference between the two prefactors, so a measured rate lying between them would not by itself decide in favour of uniform density. The combined effect was not computed.

The carriers' own field distorts the field profile as the current grows. For the threshold profile and current density $J$, the charge density is $(J/v)(1-2x/W)$. Its integral over half the layer gives a field swing $JW/(4\epsilon v)$, where $\epsilon$ is the permittivity. With relative permittivity 12.5, the swing equals the excess field at about $5\times10^3$ A/cm². At fixed layer voltage the field falls in the middle and rises towards the contacts while its mean stays the same. The integral of $\alpha$ over the layer then has no first-order change, and the growth rate is little affected at this current. Growth slows when the layer voltage itself falls, for example through a series resistance.

Band-to-band tunnelling supplies carriers but leaves $s$ unchanged, since it is a source independent of $n$ and $p$. In a two-band barrier of gap $E_g$ and reduced mass $m_r$, the decay constant at energy $E$ from midgap is $\kappa=\sqrt{m_r(E_g^2-4E^2)/E_g}/\hbar$. Integrating $2\kappa$ over the barrier, with $dx=dE/(qF)$, gives the exponent $\pi\sqrt{m_r}E_g^{3/2}/(2q\hbar F)$. For a rough gap of 1.3 eV and mass of 0.05 electron masses it is 34. The resulting current density, of order $5\times10^{-7}$ A/cm², is negligible against avalanche currents, but it still amounts to about $10^7$ pairs per second in a device of 25 µm diameter and so matters as a source of dark triggers. It is sensitive to the mass and gap, and trap-assisted tunnelling is not included.

At so small an overvoltage, temperature can matter more than any of these effects. If the breakdown field rises by a rough 0.05% per kelvin, a warming of 20 K cancels the whole 1% overvoltage; at 0.08% per kelvin, 12.5 K suffices. A simulation using (18) this close to threshold should therefore update the threshold with temperature; the choice between (1) and (2) changes the rate by only 0.8% in this example, but by more at larger overvoltages. The complete values are in the numerical output.

## Computed results

```
Numerical slope of sW/v at threshold: 3.0000
Numerical second-order coefficient: -0.6000
Rough InP inputs:
  layer width W: 330 nm
  ionization law A exp(-b/F): A = 2.0e+06 /cm
  ionization law b: 2.3 MV/cm
  carrier speed v: 7.0e+06 cm/s
  field above breakdown: 1.0 %
Breakdown field: 0.5490 MV/cm
Breakdown voltage of the layer: 18.12 V
Applied field: 0.5545 MV/cm
alpha: 3.1586e+04 /cm
alpha W: 1.04235
Transit time W/v: 4.714 ps
phi = kW: 0.4968 rad
Exact sW/v: 0.12602
Factor-3 law sW/v: 0.12706
Read sW/v: 0.08471
Exact growth rate: 26.73 /ns
Factor-3 growth rate: 26.95 /ns
Read growth rate: 17.97 /ns
Exact e-folding time: 37.4 ps
Read e-folding time: 55.7 ps
Edge over mean of n+p: 0.97935
Threshold profile, plain count rate / excess: 2.0000
Threshold profile, weighted rate / excess: 3.0000
Scaled rate after 3 transits: 0.12601
Scaled rate after 10 transits: 0.12602
Next mode, real part of sW/v: -1.218
Neglected effects, growth rate relative to ideal (same threshold field):
  coefficient ratio 1.4: 1.002
  hole/electron speed 0.8: 0.889
  diffusion 10 cm2/s: 0.921
  diffusion D/(vW): 0.0433
  dead space: 0.785
  ionization threshold energy: 2.0 eV
  dead-space length: 36.4 nm
Relative permittivity: 12.5
Current density, self-field = excess field: 5.16e+03 A/cm2
Gap: 1.3 eV; reduced mass: 0.05 m_e
Tunnelling exponent: 34.0
Tunnelling current density: 4.8e-07 A/cm2
Breakdown field rise: 0.05 %/K
Warming that cancels the overvoltage: 20 K
```
